# Overlayer Thickness from the Photoelectron Intensity Ratio of Film and Substrate: test program

```python
"""Film thickness from the ratio of two photoelectron lines.

Result under test:
    d = lam * cos(theta) * ln(1 + r / R)
d      thickness of a uniform film with an abrupt interface
lam    attenuation length in the film, equal for both lines
theta  emission angle from the surface normal
r      film-line intensity / substrate-line intensity
R      the same ratio for thick, clean film and substrate materials
Intensities for the tests are summed over thin depth cells.
All lengths are in nm.
"""
import numpy as np

LAM_FILM = 2.0
LAM_SUBSTRATE = 2.5
DENSITY_RATIO = 0.6
SENSITIVITY_RATIO = 2.0
ANGLE = 30.0
FILM_COUNTS = 30000
SUBSTRATE_COUNTS = 20000
CELLS = 20000


def summed_intensity(layers, angle):
    """Sum emission over depth; layers run from the surface downwards.

    Each layer is (thickness, emitter strength, attenuation length).
    """
    cosine = np.cos(np.radians(angle))
    optical_depth_above = 0.0
    total = 0.0
    for thickness, strength, length in layers:
        cell = thickness / CELLS
        depth = (np.arange(CELLS) + 0.5) * cell
        optical_depth = optical_depth_above + depth / length
        total += strength * cell * np.exp(-optical_depth / cosine).sum()
        optical_depth_above += thickness / length
    return total


def film_line(d, angle, cover=()):
    strength = DENSITY_RATIO * SENSITIVITY_RATIO
    return summed_intensity([*cover, (d, strength, LAM_FILM)], angle)


def substrate_line(d, angle, length_in_film=LAM_FILM, cover=()):
    film = (d, 0.0, length_in_film)
    substrate = (40 * LAM_SUBSTRATE, 1.0, LAM_SUBSTRATE)
    return summed_intensity([*cover, film, substrate], angle)


def thickness_from_ratio(ratio, bulk_ratio, angle):
    escape_depth = LAM_FILM * np.cos(np.radians(angle))
    return escape_depth * np.log1p(ratio / bulk_ratio)


# Bulk ratio: product of material factors against depth sums.
R = DENSITY_RATIO * SENSITIVITY_RATIO * LAM_FILM / LAM_SUBSTRATE
for angle in (0.0, 30.0, 60.0):
    bulk_film = film_line(40 * LAM_FILM, angle)
    bulk_substrate = substrate_line(0.0, angle)
    assert abs(bulk_film / bulk_substrate / R - 1) < 1e-5

# Layer fractions and recovered thickness; tolerance covers cell size.
for angle in (0.0, 30.0, 60.0):
    L_angle = LAM_FILM * np.cos(np.radians(angle))
    bulk_film = film_line(40 * LAM_FILM, angle)
    bulk_substrate = substrate_line(0.0, angle)
    for true_d in (0.3, 1.5, 6.0):
        i_film = film_line(true_d, angle)
        i_substrate = substrate_line(true_d, angle)
        passed = np.exp(-true_d / L_angle)
        assert abs(i_film / bulk_film - (1 - passed)) < 1e-5
        assert abs(i_substrate / bulk_substrate / passed - 1) < 1e-5
        found = thickness_from_ratio(i_film / i_substrate, R, angle)
        assert abs(found - true_d) < 1e-5

# Worked example.
L = LAM_FILM * np.cos(np.radians(ANGLE))
r = FILM_COUNTS / SUBSTRATE_COUNTS
d = thickness_from_ratio(r, R, ANGLE)
thin_estimate = L * r / R
transmitted = np.exp(-d / L)
assert abs(film_line(d, ANGLE) / substrate_line(d, ANGLE) - r) < 1e-5
assert thin_estimate > d
small_d = 0.002
small_r = film_line(small_d, ANGLE) / substrate_line(small_d, ANGLE)
assert abs(L * small_r / R / small_d - 1) < 2e-3

# A contamination layer with equal attenuation of both lines cancels.
cover = [(0.8, 0.0, 3.0)]
covered_film = film_line(d, ANGLE, cover)
covered_r = covered_film / substrate_line(d, ANGLE, cover=cover)
cover_transmission = covered_film / film_line(d, ANGLE)
assert cover_transmission < 0.9
assert abs(thickness_from_ratio(covered_r, R, ANGLE) - d) < 1e-5

# Counting error: propagation formula against random Poisson counts.
relative_r_error = np.sqrt(1 / FILM_COUNTS + 1 / SUBSTRATE_COUNTS)
counting_error = L * (1 - transmitted) * relative_r_error
rng = np.random.default_rng(12345)
random_r = (rng.poisson(FILM_COUNTS, 200000)
            / rng.poisson(SUBSTRATE_COUNTS, 200000))
random_error = np.std(thickness_from_ratio(random_r, R, ANGLE))
assert abs(random_error / counting_error - 1) < 0.02

# Error in the bulk ratio: linear estimate against recalculation.
shift_R = thickness_from_ratio(r, 1.05 * R, ANGLE) - d
linear_shift_R = -L * (1 - transmitted) * 0.05
assert abs(shift_R / linear_shift_R - 1) < 0.05


# Unequal attenuation lengths in the film.
def apparent_thickness(mismatch):
    length = LAM_FILM * (1 + mismatch)
    ratio = film_line(d, ANGLE) / substrate_line(d, ANGLE, length)
    return thickness_from_ratio(ratio, R, ANGLE)


step = 1e-3
slope = (apparent_thickness(step) - apparent_thickness(-step)) / (2 * step)
predicted_slope = -d * (1 - transmitted)
assert abs(slope / predicted_slope - 1) < 1e-3
mismatch_shift = apparent_thickness(0.05) - d
linear_mismatch_shift = 0.05 * predicted_slope

# Uneven film: equal areas of two thicknesses, intensities averaged.
a = 0.5
uneven_film = 0.5 * (film_line(d - a, ANGLE) + film_line(d + a, ANGLE))
uneven_substrate = 0.5 * (substrate_line(d - a, ANGLE)
                          + substrate_line(d + a, ANGLE))
uneven_d = thickness_from_ratio(uneven_film / uneven_substrate, R, ANGLE)
assert abs(uneven_d - (d - L * np.log(np.cosh(a / L)))) < 1e-5
assert uneven_d < d

print(f"attenuation length in film: {LAM_FILM:.1f} nm")
print(f"attenuation length in substrate: {LAM_SUBSTRATE:.1f} nm")
print(f"emitter density ratio n_f/n_s: {DENSITY_RATIO:.1f}")
print(f"sensitivity ratio s_f/s_s: {SENSITIVITY_RATIO:.1f}")
print(f"emission angle from normal: {ANGLE:.0f} degrees")
print(f"film line: {FILM_COUNTS} counts")
print(f"substrate line: {SUBSTRATE_COUNTS} counts")
print(f"measured ratio r: {r:.4f}")
print(f"bulk ratio R: {R:.4f}")
print(f"r/R: {r / R:.4f}")
print(f"ln(1 + r/R): {np.log1p(r / R):.4f}")
print(f"escape depth L = lam cos(theta): {L:.4f} nm")
print(f"film thickness d: {d:.4f} nm = {10 * d:.3f} angstrom")
print(f"thin-film estimate L r/R: {thin_estimate:.4f} nm")
print(f"substrate fraction transmitted: {transmitted:.4f}")
print(f"film fraction of bulk signal: {1 - transmitted:.4f}")
print(f"relative counting error of r: {100 * relative_r_error:.3f} %")
print(f"counting error of d, formula: {counting_error:.5f} nm")
print(f"counting error of d, random counts: {random_error:.5f} nm")
print(f"shift of d for R 5 % too large: {shift_R:.4f} nm")
print(f"same shift, linear estimate: {linear_shift_R:.4f} nm")
print("substrate-line length in film 5 % longer than film-line length:")
print(f"  shift of apparent d, depth sum: {mismatch_shift:.4f} nm")
print(f"  shift of apparent d, linear: {linear_mismatch_shift:.4f} nm")
print(f"uneven film, half-difference a: {a:.1f} nm")
print(f"  apparent thickness: {uneven_d:.4f} nm")
print(f"  shift from mean thickness: {uneven_d - d:.4f} nm")
print("contamination layer: 0.8 nm thick, attenuation length 3.0 nm"
      if cover == [(0.8, 0.0, 3.0)] else f"cover layer: {cover}")
print(f"  fraction of each line transmitted: {cover_transmission:.4f}")
print(f"  ratio r with this layer: {covered_r:.4f}")
for angle in (0.0, 30.0, 60.0):
    ratio = film_line(d, angle) / substrate_line(d, angle)
    found = thickness_from_ratio(ratio, R, angle)
    print(f"angle {angle:.0f} degrees: r = {ratio:.4f}, d = {found:.4f} nm")
print("no test failed")
```

It prints:

```
attenuation length in film: 2.0 nm
attenuation length in substrate: 2.5 nm
emitter density ratio n_f/n_s: 0.6
sensitivity ratio s_f/s_s: 2.0
emission angle from normal: 30 degrees
film line: 30000 counts
substrate line: 20000 counts
measured ratio r: 1.5000
bulk ratio R: 0.9600
r/R: 1.5625
ln(1 + r/R): 0.9410
escape depth L = lam cos(theta): 1.7321 nm
film thickness d: 1.6298 nm = 16.298 angstrom
thin-film estimate L r/R: 2.7063 nm
substrate fraction transmitted: 0.3902
film fraction of bulk signal: 0.6098
relative counting error of r: 0.913 %
counting error of d, formula: 0.00964 nm
counting error of d, random counts: 0.00963 nm
shift of d for R 5 % too large: -0.0510 nm
same shift, linear estimate: -0.0528 nm
substrate-line length in film 5 % longer than film-line length:
  shift of apparent d, depth sum: -0.0469 nm
  shift of apparent d, linear: -0.0497 nm
uneven film, half-difference a: 0.5 nm
  apparent thickness: 1.5586 nm
  shift from mean thickness: -0.0712 nm
contamination layer: 0.8 nm thick, attenuation length 3.0 nm
  fraction of each line transmitted: 0.7350
  ratio r with this layer: 1.5000
angle 0 degrees: r = 1.2086, d = 1.6298 nm
angle 30 degrees: r = 1.5000, d = 1.6298 nm
angle 60 degrees: r = 3.9389, d = 1.6298 nm
no test failed
```
